\textbf{Student.} Explicit, implicit and symplectic Euler all replace a time derivative by the same difference quotient. Why should it matter for the energy whether the right-hand side is evaluated before or after the step?

\textbf{Lecturer.} We can settle that on a system for which all three can be solved in closed form. Take one coordinate $x$ of a particle of mass $m$ under the force $-m\omega^2x$, with constant $\omega>0$. There is no friction and no thermostat, the time step $h>0$ is fixed, and the arithmetic is taken to be free of rounding. The equations of motion and the energy are
\begin{equation}
\dot x=v,\qquad \dot v=-\omega^2x,\qquad E=\frac m2\left(v^2+\omega^2x^2\right).
\label{eq:motion}
\end{equation}
An index $n$ marks a value after $n$ steps, at time $t_n=nh$, and we start with $E_0>0$. To give both coordinates the same unit and make the step dimensionless, define
\begin{equation}
q=\omega x,\qquad a=\omega h,\qquad
z=\begin{pmatrix}q\\ v\end{pmatrix},\qquad
J=\begin{pmatrix}0&1\\-1&0\end{pmatrix}.
\label{eq:scaled}
\end{equation}
Then $\dot z=\omega Jz$ and $E=\frac m2 z^{\mathsf T}z$, so the energy measures the squared distance from the origin of the $(q,v)$ plane. With $I$ the unit matrix we have $J^2=-I$, and differentiation confirms the solution
\begin{equation}
z(t)=R(\omega t)\,z(0),\qquad R(\varphi)=I\cos\varphi+J\sin\varphi .
\label{eq:rotation}
\end{equation}
Since $J^{\mathsf T}=-J$, it follows that $R^{\mathsf T}R=I$. The true motion is a rotation through the angle $a$ in each step, on a circle of constant energy.

\textbf{Student.} Explicit Euler moves along the tangent to that circle. I would expect its energy errors to take both signs and to cancel over a period.

\textbf{Lecturer.} Write the step out. Both derivatives are evaluated at the old point:
\begin{equation}
q_{n+1}=q_n+av_n,\qquad v_{n+1}=v_n-aq_n .
\label{eq:explicit}
\end{equation}
In matrix form this is $z_{n+1}=Az_n$ with $A=I+aJ$. Square the two equations and add them. The cross terms $+2aq_nv_n$ and $-2aq_nv_n$ cancel, leaving $q_{n+1}^2+v_{n+1}^2=(1+a^2)(q_n^2+v_n^2)$. Therefore
\begin{equation}
E_{n+1}=\left(1+\omega^2h^2\right)E_n\qquad\text{(explicit Euler)}.
\label{eq:gain}
\end{equation}
The factor does not depend on the phase of the oscillation. A displacement along the tangent is perpendicular to the radius, so by Pythagoras' theorem it ends outside the circle wherever it begins. Every error has the same sign.

\textbf{Student.} But the excess is of second order in $h$. I can make it as small as I like by shortening the step.

\textbf{Lecturer.} For a run of fixed duration you can, although the number of steps rises as $1/h$. Iterating \eqref{eq:gain} gives
\begin{equation}
\frac{E_n}{E_0}=(1+a^2)^n=\exp\!\left[\frac{t_n}{h}\ln\!\left(1+\omega^2h^2\right)\right].
\label{eq:growth}
\end{equation}
The logarithm $\ln(1+a^2)$ is the integral of $1/(1+u)$ from $0$ to $a^2$, so it lies between $a^2/(1+a^2)$ and $a^2$. Hence
\begin{equation}
\exp\!\left(\frac{\omega^2h\,t_n}{1+a^2}\right)\le\frac{E_n}{E_0}\le\exp\!\left(\omega^2h\,t_n\right).
\label{eq:squeeze}
\end{equation}
At fixed $t_n$ both bounds tend to $1$ as $h\to0$. To keep $E_n/E_0$ below a chosen ceiling $r>1$ up to the time $t$, it suffices to take
\begin{equation}
h\le\frac{\ln r}{\omega^2t}.
\label{eq:budget}
\end{equation}
For $a\le1$ the lower bound shows that a step more than twice this long breaks the ceiling. The admissible step thus shrinks in inverse proportion to the length of the run. At any fixed step, \eqref{eq:growth} grows without bound, with the doubling time
\begin{equation}
\tau=\frac{h\ln2}{\ln(1+\omega^2h^2)} .
\label{eq:doubling}
\end{equation}

\textbf{Student.} Then evaluate the derivatives at the new point. That should stop the growth.

\textbf{Lecturer.} That is implicit Euler:
\begin{equation}
q_{n+1}=q_n+av_{n+1},\qquad v_{n+1}=v_n-aq_{n+1},
\label{eq:implicit}
\end{equation}
or $(I-aJ)z_{n+1}=z_n$. Because $(I-aJ)(I+aJ)=(1+a^2)I$, this linear system has a unique solution for every $a$:
\begin{equation}
z_{n+1}=Bz_n,\qquad B=\frac{I+aJ}{1+a^2}=\frac{A}{1+a^2}.
\label{eq:B}
\end{equation}
The matrix $A$ multiplies the squared length by $1+a^2$, and the denominator divides it by $(1+a^2)^2$. So
\begin{equation}
E_{n+1}=\frac{E_n}{1+\omega^2h^2}\qquad\text{(implicit Euler)}.
\label{eq:loss}
\end{equation}

\textbf{Student.} Now nothing diverges, however long the step. Is that not what stability means?

\textbf{Lecturer.} It is. We call a scheme stable at a given $h$ if every orbit stays bounded as $n\to\infty$. Implicit Euler is stable for every positive step and explicit Euler for none. But \eqref{eq:loss} halves the energy in the same time $\tau$ in which \eqref{eq:gain} doubles it. The particle comes to rest at the origin, although \eqref{eq:motion} contains no friction. Both defects appear in the determinants, the factors by which the maps multiply areas in the $(q,v)$ plane:
\begin{equation}
\det A=1+a^2,\qquad \det B=\frac1{1+a^2},\qquad \det R=1 .
\label{eq:dets}
\end{equation}
The true motion preserves area, while one scheme inflates it and the other contracts it.

\textbf{Student.} So the old point fails and the new point fails. What is left at first order?

\textbf{Lecturer.} Use one of each. First change the velocity with the force at the old position, which is called a kick. Then change the position with the new velocity, which is called a drift:
\begin{equation}
v_{n+1}=v_n-h\omega^2x_n,\qquad x_{n+1}=x_n+hv_{n+1}.
\label{eq:kickdrift}
\end{equation}
This is symplectic Euler in kick-drift order, and no equation has to be solved to carry it out. In the scaled variables $z_{n+1}=Mz_n$, where the kick, acting first, stands on the right:
\begin{equation}
M=\begin{pmatrix}1&a\\0&1\end{pmatrix}\begin{pmatrix}1&0\\-a&1\end{pmatrix}
=\begin{pmatrix}1-a^2&a\\-a&1\end{pmatrix},\qquad \det M=1 .
\label{eq:M}
\end{equation}
Each factor is triangular with ones on the diagonal, so the determinant equals $1$ for every step length.

A map of one coordinate and its momentum is called symplectic if its Jacobian $S$ satisfies $S^{\mathsf T}JS=J$. For any $2\times2$ matrix, multiplying out gives
\begin{equation}
S^{\mathsf T}JS=(\det S)\,J,
\label{eq:symplectic}
\end{equation}
so the condition is $\det S=1$. Passing from $(q,v)$ to $(x,mv)$ rescales the axes by constants. That is a similarity transformation of the Jacobian and leaves its determinant unchanged. Thus $M$ is symplectic, and $A$ and $B$ are not.

\textbf{Student.} I suspect that you have simply built a method of higher order, and that the determinant is a side effect.

\textbf{Lecturer.} Compare each matrix with the true step, $R(a)=I+aJ-\frac12a^2I+O(a^3)$:
\begin{equation}
\begin{aligned}
A-R(a)&=+\frac{a^2}{2}I+O(a^3),\\
B-R(a)&=-\frac{a^2}{2}I+O(a^3),\\
M-R(a)&=\frac{a^2}{2}\begin{pmatrix}-1&0\\0&1\end{pmatrix}+O(a^3).
\end{aligned}
\label{eq:local}
\end{equation}
In all three cases the leading error in one step has the length $\frac12a^2|z|$, so all three methods are of first order. They differ in the direction of the error. The first pushes outward along both axes and the second pulls inward along both, whereas the third compresses one axis and stretches the other.

\textbf{Student.} Preserving area is still not preserving energy. Start at $q_0=0$ with velocity $v_0$. The kick does nothing, the drift gives $q_1=av_0$, and the energy has grown by the factor $1+a^2$, just as with explicit Euler.

\textbf{Lecturer.} Your example proves that $M$ does not conserve $E$. It conserves a different quantity, which the unit determinant lets us construct. Consider the signed area of the parallelogram spanned by two successive points,
\begin{equation}
W_n=z_{n+1}^{\mathsf T}Jz_n=q_{n+1}v_n-v_{n+1}q_n .
\label{eq:area}
\end{equation}
The force is linear and the step is fixed, so the same matrix $M$ advances both points. By \eqref{eq:symplectic},
\begin{equation}
W_{n+1}=(Mz_{n+1})^{\mathsf T}J(Mz_n)=z_{n+1}^{\mathsf T}Jz_n=W_n .
\label{eq:areaconst}
\end{equation}
Now insert the components of $Mz_n$ from \eqref{eq:M}:
\begin{equation}
\begin{aligned}
W_n&=\left[(1-a^2)q_n+av_n\right]v_n-(v_n-aq_n)\,q_n\\
&=a\left(q_n^2+v_n^2-aq_nv_n\right).
\end{aligned}
\label{eq:areavalue}
\end{equation}
Divide by $a$ and restore $x$ and $h$. The kick-drift map conserves
\begin{equation}
Q=v^2+\omega^2x^2-h\omega^2xv .
\label{eq:invariant}
\end{equation}
No expansion in $h$ was made, so this holds for any step. Call $\tilde E=\frac m2Q$ the modified energy. Since $E=\tilde E+\frac m2h\omega^2xv$ and $\tilde E$ is constant,
\begin{equation}
E_n-E_0=\frac m2\,h\omega^2\left(x_nv_n-x_0v_0\right).
\label{eq:telescope}
\end{equation}
The energy changes of all intermediate steps have cancelled, and the total depends on the two end points alone.

\textbf{Student.} The minus sign in $Q$ looks arbitrary. The oscillator has no preference for one sign of $xv$.

\textbf{Lecturer.} The sign comes from the order of the two operations. If the drift acts first, the factors in \eqref{eq:M} are exchanged, giving $q_{n+1}=q_n+av_n$ and $v_{n+1}=-aq_n+(1-a^2)v_n$. Then \eqref{eq:area} becomes $a(q_n^2+v_n^2+aq_nv_n)$, with a plus sign. We keep the kick-drift order throughout, with $x$ and $v$ in $Q$ taken at the same index.

\textbf{Student.} Equation \eqref{eq:telescope} bounds nothing if $x_nv_n$ can grow. A conserved quantity need not confine the orbit.

\textbf{Lecturer.} It confines the orbit if its level curves are closed, and here the step length enters. Rotate the axes by setting $s=(q+v)/\sqrt2$ and $d=(q-v)/\sqrt2$. Then $q^2+v^2=s^2+d^2$ and $qv=\frac12(s^2-d^2)$, so
\begin{equation}
Q=\left(1-\frac a2\right)s^2+\left(1+\frac a2\right)d^2 .
\label{eq:ellipse}
\end{equation}
For $0<a<2$ both coefficients are positive, and the orbit lies on an ellipse. Replacing both coefficients by the smaller one, and then by the larger one, gives $(1-\frac a2)E\le\tilde E\le(1+\frac a2)E$. Solved for the energy, this reads
\begin{equation}
\frac{\tilde E}{1+a/2}\le E_n\le\frac{\tilde E}{1-a/2}\qquad\text{for all }n .
\label{eq:band}
\end{equation}
The scheme is therefore stable for $\omega h<2$. The energy can neither diverge nor decay to zero, and the width of its band does not depend on the length of the run.

\textbf{Student.} That shows that $a<2$ is sufficient. For a longer step the determinant is still $1$ and $Q$ is still conserved. Why should anything go wrong?

\textbf{Lecturer.} A map can preserve area while stretching one direction and compressing another. The trace of $M$ is $2-a^2$, so its eigenvalues obey
\begin{equation}
\lambda^2-(2-a^2)\lambda+1=0,\qquad
\lambda_\pm=1-\frac{a^2}{2}\pm a\sqrt{\frac{a^2}{4}-1}.
\label{eq:eigen}
\end{equation}
For $a>2$ they are real, and $\lambda_-<1-a^2/2<-1$. Any starting point with a component along the eigenvector of $\lambda_-$ moves away geometrically, that component changing sign at each step. This agrees with \eqref{eq:ellipse}, whose level curves for $Q\ne0$ have become hyperbolas.

At $a=2$ the eigenvalues merge at $-1$. There we can write
\begin{equation}
M=-I+N,\qquad N=\begin{pmatrix}-2&2\\-2&2\end{pmatrix},\qquad N^2=0,
\label{eq:marginal}
\end{equation}
and the binomial theorem gives $M^n=(-1)^n(I-nN)$. Unless $q_0=v_0$, the vector $Nz_0$ is nonzero and the orbit grows linearly with $n$. The boundary is thus unstable as well, and for a positive step the necessary and sufficient condition for stability is
\begin{equation}
\omega h<2 .
\label{eq:stable}
\end{equation}

\textbf{Student.} Go back to the stable range. The energy might still creep to one edge of the band and stay there, and you have not shown that the particle oscillates at the right frequency.

\textbf{Lecturer.} Both points follow from solving the recurrence. For $0<a<2$ define an angle $\theta$ between $0$ and $\pi$ by
\begin{equation}
\cos\theta=1-\frac{a^2}{2},\qquad\text{equivalently}\qquad \sin\frac\theta2=\frac a2 .
\label{eq:theta}
\end{equation}
Then \eqref{eq:eigen} gives $\lambda_\pm=e^{\pm i\theta}$, and the Cayley--Hamilton theorem gives $M^2=2\cos\theta\,M-I$. I claim that
\begin{equation}
M^n=\frac{\sin(n\theta)\,M-\sin[(n-1)\theta]\,I}{\sin\theta}.
\label{eq:power}
\end{equation}
This is true for $n=1$. Multiply it by $M$, eliminate $M^2$, and use $2\cos\theta\sin(n\theta)-\sin[(n-1)\theta]=\sin[(n+1)\theta]$. The result is the same formula for $n+1$, which completes the induction.

The phase thus advances by $\theta$ per step, and the numerical angular frequency is
\begin{equation}
\tilde\omega=\frac\theta h=\frac2h\arcsin\frac{\omega h}{2}
=\omega\left[1+\frac{a^2}{24}+O(a^4)\right].
\label{eq:frequency}
\end{equation}
Since $\arcsin u>u$ for $0<u<1$, the numerical oscillator runs fast. Your doubt about the frequency is justified: the phase error $(\tilde\omega-\omega)t_n$ grows linearly in time even though the energy is bounded.

For the energy, take your starting point $q_0=0$, for which $\tilde E=E_0$ and $Mz_0=(av_0,v_0)^{\mathsf T}$. Apply \eqref{eq:power}, use $\sin\theta=a\cos(\theta/2)$, and write the difference of two sines as a product:
\begin{equation}
q_n=v_0\,\frac{\sin(n\theta)}{\cos(\theta/2)},\qquad
v_n=v_0\,\frac{\cos[(n-\frac12)\theta]}{\cos(\theta/2)} .
\label{eq:orbit}
\end{equation}
The squares of the two numerators add up to
\begin{equation}
1+\tfrac12\cos[(2n-1)\theta]-\tfrac12\cos(2n\theta)
=1+\sin\frac\theta2\,\sin\!\left[\left(2n-\tfrac12\right)\theta\right].
\label{eq:squares}
\end{equation}
With $\cos^2(\theta/2)=1-a^2/4$, the energy is
\begin{equation}
\frac{E_n}{E_0}=\frac{1+\frac a2\sin\!\left[\left(2n-\frac12\right)\theta\right]}{1-a^2/4}.
\label{eq:energy}
\end{equation}
Setting the sine to $\pm1$ recovers the two edges of \eqref{eq:band}. The sum of this sine over $n$ is the imaginary part of a geometric series with ratio $e^{2i\theta}$, which has unit modulus and differs from $1$. The sum therefore stays bounded, and the average over a long run tends to
\begin{equation}
\frac{\langle E\rangle}{E_0}=\frac{1}{1-a^2/4}.
\label{eq:mean}
\end{equation}
The energy oscillates about the middle of the band and does not creep. For this start the oscillation is of first order in $h$, and the shift of the mean is of second order.

\textbf{Student.} With a few dozen steps per period, $a^2$ is small. Does any of this show within a few vibrations of an atom?

\textbf{Lecturer.} Take an Einstein oscillator as a model for gold: an atom of mass 197 amu bound to a fixed site by an isotropic harmonic spring, with an assumed frequency $\omega/2\pi$ of 3 THz. The results belong to this model. Each Cartesian coordinate obeys \eqref{eq:motion}, and we follow one of them. The angular frequency is 18.8 ps$^{-1}$ and the period is 333 fs. Choose a step of 10 fs, which makes 33.3 steps per period and gives $a=0.1885$ and $a^2=0.0355$. This is inside the kick-drift stability limit \eqref{eq:stable}, which lies at $h=106$ fs.

Start the atom at its site with $E_0=k_{\mathrm B}T$, where $k_{\mathrm B}$ is Boltzmann's constant and $T=300$ K. Then $E_0=25.9$ meV and $v_0=159$ m/s, and the true amplitude $v_0/\omega$ is 0.0844 \AA. Equations \eqref{eq:gain}, \eqref{eq:loss} and \eqref{eq:energy} give the following values of $E_n/E_0$.

\begin{center}
\begin{tabular}{rrrrr}
\hline
$n$ & $t_n$ (fs) & explicit & implicit & kick-drift\\
\hline
1 & 10 & 1.036 & 0.9657 & 1.036\\
4 & 40 & 1.150 & 0.8697 & 1.103\\
30 & 300 & 2.850 & 0.3508 & 0.9165\\
100 & 1000 & 32.83 & 0.03046 & 1.005\\
\hline
\end{tabular}
\end{center}

The first row contains your objection: explicit and kick-drift Euler agree after one step. But the doubling time \eqref{eq:doubling} is 199 fs, less than one period. After 1.0 ps, or three periods, explicit Euler has raised the energy to 849 meV and implicit Euler has lowered it to 0.787 meV. The kick-drift energy stays between 23.6 and 28.5 meV, its long-run mean is 0.90 percent above $E_0$, and its frequency is too high by 0.15 percent.

\textbf{Student.} And what step would keep explicit Euler under that same upper edge?

\textbf{Lecturer.} Put $r=1/(1-a/2)=1.104$ into \eqref{eq:budget}. For a run of 1.0 ps it gives a step of 0.279 fs, shorter than ours by a factor of 35.9, and for a run ten times as long it gives one tenth of that step. The kick-drift map keeps the model oscillator under the same ceiling with the step of 10 fs for any number of steps.